# Why is the hole ground state of a small nanocrystal p-like when spin-orbit coupling is weak?

**Question.** I am modelling holes in small CdS nanocrystals. The valence band top comes from three p-like Bloch functions (Bloch angular momentum $I=1$), and I want the limit in which spin-orbit splitting is small against confinement. I expected the lowest hole level to have an s-like envelope. My notes say instead that a purely transverse p-like state, with $j_1(\phi)=0$, is lowest when the light-to-heavy mass ratio $\beta$ is below about 0.215, and that its transition to the electron ground level is dipole-forbidden. Where do the level conditions and the threshold come from, and how weak must the spin-orbit coupling be?

## Answer

An s-like envelope cannot avoid the light mass, whereas one particular p-like envelope can. If the light mass is light enough, the p-like state wins. Here is the full derivation.

### 1. Premises

- Hole energies are counted positive, downward from the band top.
- Spin-orbit coupling is set to zero until section 7, so spin just doubles every level.
- The bands are isotropic. The hole has a three-component envelope $\boldsymbol\psi=(\psi_x,\psi_y,\psi_z)$ multiplying the Bloch functions $X,Y,Z$.
- The dot is a sphere of radius $R$ with an infinite wall: $\boldsymbol\psi=0$ at the surface.

To second order in $\mathbf k$, isotropy and inversion symmetry of the model allow two matrices, $k^2\delta_{ij}$ and $k_ik_j$. Hence

$$H_{ij}=\frac{\hbar^2}{2}\left[\frac{k^2}{m_h}\delta_{ij}+\left(\frac1{m_l}-\frac1{m_h}\right)k_ik_j\right].$$

A vector $\boldsymbol\psi\parallel\mathbf k$ has energy $\hbar^2k^2/2m_l$; the two directions perpendicular to $\mathbf k$ have $\hbar^2k^2/2m_h$. I take the longitudinal branch to be the light one:

$$\beta=\frac{m_l}{m_h},\qquad 0<\beta<1 .$$

Now replace $\mathbf k\to-i\nabla$, measure lengths in units of $R$, and write

$$E=\frac{\hbar^2\phi^2}{2m_hR^2}.$$

With $\nabla\times\nabla\times\boldsymbol\psi=\nabla(\nabla\cdot\boldsymbol\psi)-\nabla^2\boldsymbol\psi$, the eigenvalue problem is

$$\nabla\times\nabla\times\boldsymbol\psi-\frac1\beta\nabla(\nabla\cdot\boldsymbol\psi)=\phi^2\boldsymbol\psi,\qquad \boldsymbol\psi=0\ \text{at}\ r=1. \tag{1}$$

The light mass enters through the divergence alone.

### 2. The transverse p state

Let $\mathbf n=\mathbf r/r$ and let $\mathbf a$ be a constant vector. Try

$$\boldsymbol\psi_p=j_1(\phi r)\,\mathbf n\times\mathbf a .$$

Since $\nabla j_0(\phi r)=-\phi j_1(\phi r)\mathbf n$, this field is proportional to $\nabla\times[\mathbf a\,j_0(\phi r)]$, so its divergence vanishes. Each Cartesian component is $j_1(\phi r)$ times an $l=1$ harmonic, so $-\nabla^2\boldsymbol\psi_p=\phi^2\boldsymbol\psi_p$. Equation (1) is satisfied, and the wall requires

$$j_1(\phi)=0\quad\Longleftrightarrow\quad\tan\phi=\phi .$$

The first positive root is $\phi_1=$ 4.493. It does not depend on $\beta$. The three directions of $\mathbf a$ and two spin states make the level sixfold.

### 3. No state without an s part lies lower

Multiply (1) by $\boldsymbol\psi^*$, integrate over the sphere, and integrate by parts. The surface terms vanish because $\boldsymbol\psi=0$ there. For normalised $\boldsymbol\psi$,

$$\phi^2=\int\left(|\nabla\times\boldsymbol\psi|^2+\frac1\beta|\nabla\cdot\boldsymbol\psi|^2\right)d^3r
=\int\sum_i|\nabla\psi_i|^2d^3r+\left(\frac1\beta-1\right)\int|\nabla\cdot\boldsymbol\psi|^2d^3r. \tag{2}$$

Suppose no component of $\boldsymbol\psi$ contains $l=0$. The first integral is then at least the lowest eigenvalue of $-\nabla^2$ with $l\ge1$ and a hard wall. The centrifugal term $l(l+1)/r^2$ grows with $l$, so that eigenvalue belongs to $l=1$ and equals $\phi_1^2$. The second term is non-negative. Therefore $\phi\ge\phi_1$.

When does equality hold? All components must lie in the lowest $l=1$ eigenspace, so $\boldsymbol\psi=j_1(\phi_1r)M\mathbf n$ with a constant matrix $M$, and the divergence must vanish. At $r=1$ the divergence is $\phi_1j_1'(\phi_1)\,\mathbf n\cdot M\mathbf n$, and $j_1'(\phi_1)\neq0$. So $\mathbf n\cdot M\mathbf n=0$ for every direction, $M$ is antisymmetric, and $M\mathbf n$ has the form $\mathbf n\times\mathbf a$. That is the p state of section 2.

The remaining competitor is a state with an s part.

### 4. The s-d state

Equation (1) conserves the total angular momentum $\mathbf J=\mathbf L+\mathbf I$ and the envelope parity. An s envelope combined with $I=1$ gives $J=1$ and even parity. The even values of $l$ compatible with $J=1$ are 0 and 2, so s mixes with d and nothing else. For a fixed unit vector $\mathbf e$, the general form is

$$\boldsymbol\psi=u(r)\,\mathbf e+w(r)\,\mathbf t,\qquad \mathbf t=\mathbf n(\mathbf n\cdot\mathbf e)-\tfrac13\mathbf e .$$

Equation (1) itself splits $\boldsymbol\psi$ into a gradient part and a curl part.

**Gradient part.** Taking the divergence of (1) gives $-\nabla^2(\nabla\cdot\boldsymbol\psi)=\kappa^2\,\nabla\cdot\boldsymbol\psi$ with

$$\kappa=\sqrt\beta\,\phi .$$

The divergence of this form is a radial function times $\mathbf n\cdot\mathbf e$. Regularity at the origin makes it proportional to $j_1(\kappa r)\,\mathbf n\cdot\mathbf e$, that is, to $(\mathbf e\cdot\nabla)j_0(\kappa r)$. The gradient part is thus proportional to $\nabla(\mathbf e\cdot\nabla)j_0(\kappa r)$. Using $j_0'=-j_1$ and $j_2(x)=3j_1(x)/x-j_0(x)$,

$$\partial_i\partial_j\,j_0(\kappa r)=\kappa^2\left[-\tfrac13\delta_{ij}\,j_0(\kappa r)+\left(n_in_j-\tfrac13\delta_{ij}\right)j_2(\kappa r)\right].$$

Dividing by $-\kappa^2$,

$$\boldsymbol\psi_L=\tfrac13j_0(\kappa r)\,\mathbf e-j_2(\kappa r)\,\mathbf t .$$

**Curl part.** Let $\mathbf C=\nabla\times\nabla\times\boldsymbol\psi$. Applying $\nabla\times\nabla\times$ to (1) removes the gradient and leaves $\nabla\times\nabla\times\mathbf C=\phi^2\mathbf C$, with $\nabla\cdot\mathbf C=0$. So each component obeys $-\nabla^2C_i=\phi^2C_i$, and regularity gives $\mathbf C=\alpha j_0(\phi r)\mathbf e+\gamma j_2(\phi r)\mathbf t$. The two divergences are

$$\nabla\cdot[j_0(\phi r)\mathbf e]=-\phi j_1(\phi r)\,\mathbf n\cdot\mathbf e,\qquad
\nabla\cdot[j_2(\phi r)\mathbf t]=\tfrac23\phi j_1(\phi r)\,\mathbf n\cdot\mathbf e .$$

They cancel for $\alpha=\tfrac23\gamma$, so

$$\boldsymbol\psi_T=\tfrac23j_0(\phi r)\,\mathbf e+j_2(\phi r)\,\mathbf t .$$

**Wall.** Set $A\boldsymbol\psi_L+B\boldsymbol\psi_T=0$ at $r=1$. The coefficients of $\mathbf e$ and $\mathbf t$ must vanish separately, because $\mathbf t$ changes with $\mathbf n$ and $\mathbf e$ does not:

$$A\,j_0(\kappa)+2B\,j_0(\phi)=0,\qquad -A\,j_2(\kappa)+B\,j_2(\phi)=0. \tag{3}$$

A nonzero solution exists if

$$\boxed{2j_0(\phi)\,j_2(\sqrt\beta\,\phi)+j_2(\phi)\,j_0(\sqrt\beta\,\phi)=0 .} \tag{4}$$

### 5. Which level is lower?

Define $h(x)=j_2(x)/j_0(x)$. The recurrence for $j_2$ and the partial-fraction series of the cotangent give

$$h(x)=\frac{3(1-x\cot x)}{x^2}-1=-1+6\sum_{n=1}^{\infty}\frac1{n^2\pi^2-x^2}.$$

Each term of the series increases with $x>0$, so $h$ increases strictly between its poles at $\pi,2\pi,\dots$, and $h(0)=0$.

Consider $0<\phi<\phi_{\rm end}$, where $\phi_{\rm end}$ is the smaller of $2\pi$ and $\pi/\sqrt\beta$. There $\kappa<\pi$, so $j_0(\kappa)>0$. At $\phi=\pi$ the left side of (4) is $j_2(\pi)j_0(\kappa)\ne0$, so $\pi$ is not a root. Elsewhere we may divide (4) by $j_0(\phi)j_0(\kappa)$:

$$F(\phi)=h(\phi)+2h(\sqrt\beta\,\phi)=0 .$$

- For $0<\phi<\pi$ both terms are positive: no root.
- For $\pi<\phi<\phi_{\rm end}$, $F$ rises strictly from $-\infty$ to $+\infty$: exactly one root, $\phi_s$.

So $\phi_s$ is the lowest s-d level. Compare it with $\phi_1$, which lies between $\pi$ and $2\pi$. Since $j_1(\phi_1)=0$, the recurrence gives $j_2(\phi_1)=-j_0(\phi_1)$, so $h(\phi_1)=-1$ and

$$F(\phi_1)=-1+2h(\sqrt\beta\,\phi_1).$$

If $\sqrt\beta\,\phi_1<\pi$, then $\phi_s>\phi_1$ precisely when $F(\phi_1)<0$, which means $h(\sqrt\beta\,\phi_1)<\tfrac12$. Because $h$ is increasing, this is $\sqrt\beta\,\phi_1<y_c$, where $y_c$ is the root of $h(y)=\tfrac12$ in $(0,\pi)$. If instead $\sqrt\beta\,\phi_1\ge\pi$, then $\phi_s<\pi/\sqrt\beta\le\phi_1$ and the s-d state is lower, in line with the same criterion.

The equation for $y_c$ simplifies. With $h=3j_1/(yj_0)-1$,

$$h(y_c)=\tfrac12\ \Longleftrightarrow\ 2j_1(y_c)=y_c\,j_0(y_c)\ \Longleftrightarrow\ j_1'(y_c)=0 .$$

Its root is $y_c=$ 2.082, and the threshold is

$$\boxed{\beta_c=\left(\frac{y_c}{\phi_1}\right)^2}$$

that is, $\beta_c=$ 0.215. Together with section 3:

- $\beta<\beta_c$: the ground level is the transverse p state, $j_1(\phi)=0$.
- $\beta_c<\beta<1$: the ground level is the s-d state, the lowest root of (4).

At fixed $m_h$, a smaller $\beta$ lowers $h(\sqrt\beta\,\phi)$ and with it $F(\phi)$, so the root $\phi_s$ moves up. The transverse p state has no divergence, so $\phi_1$ stays where it is. The two levels cross at $\beta_c$.

### 6. Dark and bright

Take the electron in a simple isotropic band with the same infinite wall. Its ground envelope is $f(r)\propto\sin(\pi r)/r$. Let the light field be uniform over the dot, and let the band-edge momentum elements between the s-like conduction Bloch function and $X,Y,Z$ be $P\delta_{ij}$. The transition amplitude is then proportional to the component along the light polarisation of

$$\mathbf D=\int f(r)\,\boldsymbol\psi(\mathbf r)\,d^3r .$$

For the p state the integrand is odd, so $\mathbf D=0$: the transition is dipole-forbidden.

For the s-d state, $\mathbf t$ averages to zero over angles, leaving the $j_0$ terms. With

$$\int_0^1 r\sin(\pi r)\,j_0(xr)\,dr=\frac{\pi\,j_0(x)}{\pi^2-x^2}$$

and the first relation in (3), taking $f=\sin(\pi r)/r$,

$$\mathbf D=\frac{4\pi^2}{3}\,A\,j_0(\kappa)\,\frac{\kappa^2-\phi_s^2}{(\pi^2-\kappa^2)(\pi^2-\phi_s^2)}\,\mathbf e .$$

Here $\kappa<\pi<\phi_s<2\pi$, so no factor after $A$ vanishes. Nor does $A$: with $A=0$, (3) would force $B=0$, since $j_0(\phi_s)\neq0$. The s-d state is therefore dipole-allowed.

### 7. How weak must spin-orbit coupling be?

Restore spin-orbit coupling as a position-independent matrix acting on the Bloch index and spin. Its two eigenvalues, $v$ and $v+\Delta$, differ by the bulk splitting $\Delta>0$. It does not touch envelope parity, so odd and even states stay separate.

- *Odd states.* Using the p state as a trial function, the lowest odd energy is at most $E_p+v+\Delta$.
- *Even states.* The lowest even energy is at least $E_{sd}+v$, provided $E_{sd}$ is the lowest even level at $\Delta=0$. It is: even states outside the s-d family have $l\ge2$ and, by (2), $\phi\ge\phi_2$, the first zero of $j_2$. If $\phi_2<\phi_{\rm end}$, then $F(\phi_2)=2h(\sqrt\beta\,\phi_2)>0$ puts $\phi_s$ below $\phi_2$; otherwise $\phi_s<\phi_{\rm end}\le\phi_2$.

Hence a sufficient condition for an odd, dipole-forbidden ground state is

$$\Delta<E_{sd}-E_p=\frac{\hbar^2(\phi_s^2-\phi_1^2)}{2m_hR^2}. \tag{5}$$

### 8. Numbers for a small CdS nanocrystal

Take a radius of 1.5 nm. The following are assumed model parameters: $m_h=$ 0.8 $m_0$, $m_l=$ 0.12 $m_0$, electron mass $m_e=$ 0.2 $m_0$ and $\Delta=$ 60 meV, where $m_0$ is the free-electron mass. The model's gap is set to 2.482 eV, the value compiled for wurtzite CdS (Abedi 2022). The bands stay isotropic as in section 1, and the electron-hole attraction is left out.

The mass ratio is $\beta=$ 0.150, below $\beta_c$, so the p state should be lowest. Solving (4) gives $\phi_s=$ 4.920, and then:

| Level | $\phi$ | Hole energy (meV) | Transition to electron ground level |
|---|---|---|---|
| transverse p | 4.493 | 427 | forbidden |
| s-d | 4.920 | 512 | allowed |

The spacing is 85.0 meV. It exceeds the assumed $\Delta$, so (5) holds and the ground state stays odd when spin-orbit coupling is restored. For these parameters (5) guarantees this for every radius below 1.79 nm.

At $\Delta=0$, adding the gap and the electron energy $\hbar^2\pi^2/(2m_eR^2)$ puts the lowest electron-hole pair at 3.74 eV, and it is dark. The first allowed transition into the electron ground level is at 3.83 eV. These energies belong to the model with its assumed masses.